# Closed-pore sintering of a silica soot preform: where does my closing time go wrong?

**Question**

A silica soot preform is held at 1700 K in vacuum until its closed, evacuated pores vanish. I treat the glass as an incompressible Newtonian liquid and the pores as equal spheres. Their number $n$ per volume of solid glass stays fixed. Here $\rho$ is the relative density, $r$ the pore radius and $\gamma$ the surface tension.

The numbers describe a model preform. I assume $\gamma$ = 0.3 N/m, a starting pore radius $r_0$ = 200 nm and a starting density $\rho_0$ = 0.85. A made-up fibre test at the same temperature supplies the viscosity: the axial normal stress in the glass exceeds the lateral one by $\Delta\sigma$ = 30 kPa while the fibre lengthens at the rate $\dot\varepsilon$ = 10⁻⁵ per second.

**The following attempt is wrong. Its closing time cannot be trusted.**

1. A spherical shell cell gives the bulk viscosity $K=\dfrac{4\eta\rho}{3(1-\rho)}$ and the sintering stress $2\gamma/r$.
2. The densification rate follows from $\dot\rho/\rho=(2\gamma/r)/K$:
$$\dot\rho=\frac{3\gamma(1-\rho)}{2\eta r}.$$
3. Viscosity is stress over strain rate, so the fibre gives $\eta=\Delta\sigma/\dot\varepsilon$ = 3.00 × 10⁹ Pa s.
4. Integrating from $\rho_0$ to 1 gives a closing time of 64.0 min.

Which line is at fault?

---

**Answer**

Line 3 is at fault. It takes the uniaxial viscosity of the fibre for the shear viscosity $\eta$ that the shell formula contains.

## The symptom

Put your viscosity back into the fibre. With tension counted positive, the stress law of an incompressible Newtonian liquid is
$$\sigma_{ij}=-p\,\delta_{ij}+2\eta\,\dot\varepsilon_{ij},$$
where $\eta$ is the shear viscosity. A fibre that lengthens at the rate $\dot\varepsilon$ keeps its volume by thinning at the rate $\dot\varepsilon/2$ in each lateral direction. The pressure cancels from the stress difference:
$$\Delta\sigma=2\eta\left(\dot\varepsilon+\tfrac12\dot\varepsilon\right)=3\eta\,\dot\varepsilon .$$

Your value of $\eta$ therefore predicts a stress difference of 90.0 kPa, whereas the reading it came from is 30 kPa. A viscosity that fails to return its own reading has been misidentified.

## The faulty line

The ratio in line 3 is the uniaxial viscosity
$$\lambda=\frac{\Delta\sigma}{\dot\varepsilon}=3\eta .$$
The line should read
$$\eta=\frac{\Delta\sigma}{3\dot\varepsilon},$$
which gives 1.00 × 10⁹ Pa s.

## The mended derivation

**Flow in the shell.** Surround each pore by a concentric glass shell of outer radius $b$ that has the density of the whole body, so that $\rho=1-r^3/b^3$. Incompressible radial flow has the velocity
$$u(s)=\frac{A}{s^2},\qquad A=r^2\dot r,$$
at distance $s$ from the centre. With inertia and gravity left out, the force balance makes $p$ uniform. The radial stress is then
$$\sigma_{ss}=-p+2\eta\frac{du}{ds}=-p-\frac{4\eta A}{s^3}.$$

**Boundary conditions.** Surface tension pulls the pore wall inward, so $\sigma_{ss}(r)=2\gamma/r$ for an empty pore. The outer radius $b$ is an imagined surface inside the body and carries no surface tension. Let an external pressure $P$ act there for the moment, so $\sigma_{ss}(b)=-P$. Subtracting the two conditions gives
$$\frac{2\gamma}{r}+P=-4\eta A\left(\frac1{r^3}-\frac1{b^3}\right).$$

**Bulk viscosity.** The cell loses volume at the relative rate $-3A/b^3$. Substituting $A$ gives
$$-\frac{3A}{b^3}=\frac{3(1-\rho)}{4\eta\rho}\left(\frac{2\gamma}{r}+P\right).$$
Capillarity thus acts like an added external pressure $2\gamma/r$, and the factor in front is $1/K$. This confirms your line 1, with $\eta$ as the shear viscosity.

**Pore shrinkage.** In vacuum $P=0$. I also leave out the capillary pressure of the preform's own outer surface. Then
$$\dot r=-\frac{\gamma}{2\eta\rho}.$$
An energy balance checks the factor. The viscous dissipation in the shell is
$$\int_r^b 12\,\eta\,\frac{A^2}{s^6}\,4\pi s^2\,ds=16\pi\eta A^2\left(\frac1{r^3}-\frac1{b^3}\right),$$
and with the $A$ found above it equals $-8\pi\gamma r\dot r$, the rate at which the pore surface gives up energy.

**Densification.** The pore volume per volume of solid is
$$\frac{1-\rho}{\rho}=\frac{4\pi n}{3}r^3 .$$
Differentiating at fixed $n$ and inserting $\dot r$ gives your line 2. Eliminating $r$ turns it into
$$\dot\rho=\frac{3\gamma(1-\rho)}{2\eta r}=\frac32\left(\frac{4\pi n}{3}\right)^{1/3}\frac{\gamma}{\eta}\,(1-\rho)^{2/3}\rho^{1/3}.$$

**Closing time.** Define $x=r\,(4\pi n/3)^{1/3}$, so that $\rho=1/(1+x^3)$. Its starting value is $x_0=[(1-\rho_0)/\rho_0]^{1/3}$. Integrating $\dot r$ down to $r=0$ gives
$$t_f=\frac{2\eta r_0}{\gamma}\,\frac{G(x_0)}{x_0},\qquad G(x)=\int_0^x\frac{dy}{1+y^3},$$
$$G(x)=\frac16\ln\frac{(1+x)^2}{1-x+x^2}+\frac1{\sqrt3}\left[\arctan\frac{2x-1}{\sqrt3}+\frac{\pi}{6}\right].$$
The integrand lies below 1 for $y>0$, so $G(x_0)<x_0$ and $t_f<2\eta r_0/\gamma$. Full density is reached in a finite time.

## Why the factor 3 must not enter twice

The shell does stretch like a fibre locally. As the pore shrinks, $A<0$, and each element lengthens along the radius while it contracts equally in the two directions across it. The local stress difference is accordingly
$$\sigma_{ss}-\sigma_{\theta\theta}=3\eta\frac{du}{ds}.$$
The derivation from the full stress law already contains this 3. Replacing $\eta$ by $\lambda$ in the finished formula counts it a second time.

To use the fibre result directly, substitute $\eta=\lambda/3$ throughout:
$$K=\frac{4\lambda\rho}{9(1-\rho)},\qquad \dot\rho=\frac{9\gamma(1-\rho)}{2\lambda r}.$$

## Size of the error

For the model preform at 1700 K, $r_0$ and $\rho_0$ correspond to $n$ = 5.27 × 10¹⁸ pores per cubic metre of solid. The two calculations compare as follows.

| | Wrong attempt | Mended |
|---|---|---|
| Viscosity used as $\eta$ (Pa s) | 3.00 × 10⁹ | 1.00 × 10⁹ |
| Closing time (min) | 64.0 | 21.3 |

Since $t_f$ is proportional to $\eta$, the slip makes the closing time 3 times too long, here by 42.7 min. At each density it also makes the densification rate 3 times too small.

The slip shows in the density as well. At the mended closing time the model preform has $\rho=1$. The wrong calculation has then used one third of its own closing time, so its pore size $x_1$ satisfies $G(x_1)=\tfrac23G(x_0)$. This gives a relative density of 0.954, with pores still open in a body that the mended calculation finds fully dense.